# Quadrupole lineshape of an incommensurate modulation: plane wave and multisoliton regimes: a numerical check

```python
"""Quadrupole lineshape of an incommensurate modulation.

Result under test: for nu(psi) = nu1 cos(psi) + nu2 cos(psi)^2, measured from nu0,
the lineshape is f(nu) = sum P(psi_i)/|dnu/dpsi|_i, where
P = n_s / (2 pi sqrt(1 - k^2 cos^2(p phi/2))), psi = phi + phi0,
n_s = pi/(2 K(k)).  The plane wave is k = 0, n_s = 1.
p: order of the lock-in term, here also the number of sublattices;
phi0: phase offset of the nuclear site;
k: elliptic modulus, m1 = 1-k^2; xi: soliton length (unit of length here);
ell: soliton spacing; q: drive of the phase slope; theta = p phi.
Frequencies are in kHz, except in the spin-3/2 Hamiltonian block, which uses Hz.
The numerical side counts nuclei.  Their phases are a uniform ramp for the plane
wave; with solitons they solve the discretized phase equation over the spacing
ell = 2 k xi K(k).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipkinc, ellipkm1

P_ORDER = 3
PHI0 = np.deg2rad(20.0)
N_SITES = 1_000_000


def complementary_parameter(ns):
    """Return m1 = 1-k^2 for a given soliton density."""
    if ns == 1:
        return 1.0
    target = np.pi / (2 * ns)
    return np.exp(brentq(lambda y: ellipkm1(np.exp(y)) - target, -60, 0,
                         xtol=1e-13))


def spacing(ns):
    m1 = complementary_parameter(ns)
    return 2 * np.sqrt(1 - m1) * ellipkm1(m1)


def solve_phase(ell, intervals=4000):
    """Stationary theta(x), rising from 0 to 2 pi over one spacing."""
    x = np.linspace(0, ell, intervals + 1)
    h = x[1]
    guess = 4 * np.arctan(np.exp(x - ell / 2))
    theta = 2 * np.pi * (guess - guess[0]) / (guess[-1] - guess[0])
    for _ in range(40):
        residual = (theta[:-2] - 2*theta[1:-1] + theta[2:]) / h**2 \
            - np.sin(theta[1:-1])
        band = np.full((3, intervals - 1), 1 / h**2)
        band[1] = -2 / h**2 - np.cos(theta[1:-1])
        step = solve_banded((1, 1), band, -residual)
        theta[1:-1] += step
        if np.max(np.abs(step)) < 1e-6:
            return x, theta
    raise RuntimeError("phase equation did not converge")


def site_phases(ns):
    """Total modulation phase at nuclei on a lattice of p sublattices."""
    n = np.arange(N_SITES)
    s = n * np.sqrt(2) / 200
    if ns == 1:
        theta = 2 * np.pi * s
    else:
        ell = spacing(ns)
        x, profile = solve_phase(ell)
        cell = np.floor(s)
        theta = np.interp((s - cell) * ell, x, profile) + 2*np.pi*cell
    return PHI0 + 2*np.pi*(n % P_ORDER)/P_ORDER + theta/P_ORDER


def phase_factor(psi, ns):
    """Phase density divided by its plane-wave value."""
    m1 = complementary_parameter(ns)
    a = P_ORDER * (psi - PHI0) / 2
    return ns / np.sqrt(np.sin(a)**2 + m1 * np.cos(a)**2)


def frequency(psi, nu1, nu2):
    return nu1 * np.cos(psi) + nu2 * np.cos(psi)**2


def density(v, nu1, nu2, ns):
    if nu2 == 0:
        roots = [v / nu1]
    else:
        root = np.sqrt(max(nu1**2 + 4 * nu2 * v, 0))
        roots = [(-nu1 + root)/(2*nu2), (-nu1 - root)/(2*nu2)]
    total = 0.0
    for u in roots:
        if abs(u) < 1:
            psi = np.arccos(u)
            slope = abs(np.sin(psi) * (nu1 + 2 * nu2 * u))
            total += (phase_factor(psi, ns) + phase_factor(-psi, ns)) \
                / (2 * np.pi * slope)
    return total


def bin_integrals(function, edges):
    return np.array([quad(function, a, b, limit=300, epsabs=1e-7)[0]
                     for a, b in zip(edges[:-1], edges[1:])])


def counted(freq, edges):
    return np.histogram(freq, bins=edges)[0] / len(freq)


def broadened(freq, v, sigma):
    return np.mean(np.exp(-0.5*((v-freq)/sigma)**2)) \
        / (sigma*np.sqrt(2*np.pi))


# First-order quadrupole shift against the full spin-3/2 Hamiltonian.
spin = 1.5
Q_M2 = 1e-29
mz = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(spin*(spin+1) - mz[1:]*(mz[1:]+1)), 1)
ops = [(raising+raising.T)/2, (raising-raising.T)/(2j), np.diag(mz)]
gradient = 1e20*np.array([[-0.3, 0.2, 0.4], [0.2, -0.7, 0.1],
                          [0.4, 0.1, 1.0]])
larmor_hz = 1e9
ham = -larmor_hz * ops[2].astype(complex)
pref = const.e*Q_M2/(6*spin*(2*spin-1)*const.h)
for a in range(3):
    for b in range(3):
        ham += pref*gradient[a, b]*(
            1.5*(ops[a]@ops[b] + ops[b]@ops[a])
            - (a == b)*spin*(spin+1)*np.eye(4))
exact_shift = np.diff(np.linalg.eigvalsh(ham)) - larmor_hz
first_order = -3*(2*mz[:3]-1)*const.e*Q_M2*gradient[2, 2] \
    / (4*spin*(2*spin-1)*const.h)
# Remaining difference is second order in quadrupole/Zeeman frequency.
assert np.max(np.abs(exact_shift-first_order)) < 120.0

# Plane-wave closed forms against counted nuclei.
NU1, NU2, NU2_MIX = 20.0, 20.0, 16.0
plane_psi = site_phases(1)
linear_edges = np.linspace(-NU1, NU1, 17)
quadratic_edges = np.linspace(0, NU2, 17)
linear_law = bin_integrals(
    lambda v: 1/(np.pi*np.sqrt(NU1**2-v**2)), linear_edges)
quadratic_law = bin_integrals(
    lambda v: 1/(np.pi*np.sqrt(v*(NU2-v))), quadratic_edges)
assert np.max(np.abs(counted(frequency(plane_psi, NU1, 0), linear_edges)
                     - linear_law)) < 5e-4
assert np.max(np.abs(counted(frequency(plane_psi, 0, NU2), quadratic_edges)
                     - quadratic_law)) < 5e-4

# Linear, quadratic and mixed shapes with solitons.
NS = 0.3
soliton_psi = site_phases(NS)
inner = -NU1**2/(4*NU2_MIX)
mix_low, mix_high = -NU1+NU2_MIX, NU1+NU2_MIX
mixed_edges = np.r_[inner, np.linspace(mix_low, mix_high, 17)]
worst_bin = 0.0
for c1, c2, edges in [(NU1, 0, linear_edges), (0, NU2, quadratic_edges),
                      (NU1, NU2_MIX, mixed_edges)]:
    for ns, psi in [(1, plane_psi), (NS, soliton_psi)]:
        law = bin_integrals(lambda v: density(v, c1, c2, ns), edges)
        count = counted(frequency(psi, c1, c2), edges)
        worst_bin = max(worst_bin, np.max(np.abs(law-count)))
assert worst_bin < 5e-4
# The plane-wave law must fail for the soliton lattice.
assert np.max(np.abs(counted(frequency(soliton_psi, NU1, 0), linear_edges)
                     - linear_law)) > 0.02

# Universal Gaussian-broadened square-root edge.


def edge_function(t):
    return 2/np.sqrt(2*np.pi)*quad(
        lambda u: np.exp(-0.5*(t-u*u)**2), 0, 4)[0]


peak = minimize_scalar(lambda t: -edge_function(t), bounds=(0, 2),
                       method="bounded", options={"xatol": 1e-7})
t_peak, g_peak = peak.x, -peak.fun
inner_psi = np.arccos(-NU1/(2*NU2_MIX))
inner_curvature = 2*NU2_MIX*np.sin(inner_psi)**2
fine_sigma = 0.002
edge_cases = [
    (NU1, 0, NU1, -1, NU1, [0]),
    (NU1, 0, -NU1, 1, NU1, [np.pi]),
    (0, NU2, NU2, -1, 2*NU2, [0, np.pi]),
    (NU1, NU2_MIX, inner, 1, inner_curvature, [inner_psi, -inner_psi])]
for c1, c2, edge, inward, curvature, phases in edge_cases:
    direct = broadened(frequency(soliton_psi, c1, c2),
                       edge+inward*t_peak*fine_sigma, fine_sigma)
    law = sum(phase_factor(a, NS) for a in phases)/(2*np.pi) \
        * np.sqrt(2/curvature)*g_peak/np.sqrt(fine_sigma)
    # Finite width leaves a correction of order sigma/frequency range.
    assert abs(direct/law-1) < 0.015

# Equilibrium spacing from direct minimization of the phase energy.
NS_ENERGY = 0.6
m1_energy = complementary_parameter(NS_ENERGY)
drive = 4/np.pi*ellipe(1-m1_energy)/np.sqrt(1-m1_energy)


def mean_energy(ell):
    x, theta = solve_phase(ell, 2000)
    h = x[1]
    energy = np.sum(np.diff(theta)**2)/(2*h) \
        + h*np.sum(1-np.cos(theta[:-1])) - 2*np.pi*drive
    return energy/ell


ell_formula = spacing(NS_ENERGY)
optimum = minimize_scalar(mean_energy,
                          bounds=(0.6*ell_formula, 1.6*ell_formula),
                          method="bounded", options={"xatol": 1e-5})
assert abs(optimum.x/ell_formula-1) < 2e-3

# Weight near commensurate phases and moments of the linear shape.
HALF_WINDOW = np.deg2rad(10.0)
eta = P_ORDER*HALF_WINDOW/2


def line_weight(m1, width):
    return 1-ellipkinc(np.pi/2-width, 1-m1)/ellipkm1(m1)


def third_moment(ns):
    m1 = complementary_parameter(ns)
    harmonic = 2*(1-ellipe(1-m1)/ellipkm1(m1))/(1-m1)-1
    return NU1**3/4*np.cos(3*PHI0)*harmonic


m1_main = complementary_parameter(NS)
distance = np.abs(np.angle(np.exp(1j*P_ORDER*(soliton_psi-PHI0))))
assert abs(np.mean(distance < 2*eta)-line_weight(m1_main, eta)) < 5e-4
tiny = 1e-10
tail = 1-line_weight(tiny, eta)
assert abs(tail-np.log(1/np.tan(eta/2))/ellipkm1(tiny)) < 1e-6
linear_freq = frequency(soliton_psi, NU1, 0)
assert abs(np.mean(linear_freq)) < 0.01
assert abs(np.var(linear_freq)-NU1**2/2) < 0.2
assert abs(np.mean((linear_freq-linear_freq.mean())**3)
           - third_moment(NS)) < 4.0

v1_amplitude = 2*const.h*NU1*1e3/(const.e*Q_M2)
print(f"Spin I = {spin:.1f}; quadrupole moment Q = {Q_M2:.1e} m^2")
print(f"Order p = {P_ORDER}; site phase phi0 = {np.rad2deg(PHI0):.1f} deg")
print(f"Linear nu1 = {NU1:.2f} kHz; gradient V1 = {v1_amplitude:.4e} V/m^2")
print(f"Linear edges: {-NU1:.2f}, {NU1:.2f} kHz from nu0")
print(f"Linear edge splitting: {2*NU1:.2f} kHz")
print(f"Linear density at centre: {density(0, NU1, 0, 1):.5f} 1/kHz")
print(f"Quadratic nu2 = {NU2:.2f} kHz; edges: 0.00, {NU2:.2f} kHz")
print(f"Quadratic density at centre: {density(NU2/2, 0, NU2, 1):.5f} 1/kHz")
print(f"Mixed nu1, nu2: {NU1:.2f}, {NU2_MIX:.2f} kHz")
print(f"Mixed singularities: {inner:.2f}, {mix_low:.2f}, {mix_high:.2f} kHz")
line_psi = PHI0+2*np.pi*np.arange(P_ORDER)/P_ORDER
lines = frequency(line_psi, NU1, 0)
qlines = frequency(line_psi, 0, NU2)
print("Linear commensurate lines (kHz):", *(f"{v:.3f}" for v in lines))
print("Quadratic commensurate lines (kHz):", *(f"{v:.3f}" for v in qlines))
print(f"Broadened edge: inward shift/sigma = {t_peak:.4f}")
print(f"Broadened edge: maximum of scaled profile = {g_peak:.4f}")
print(f"Phase half-window for weights: {np.rad2deg(HALF_WINDOW):.1f} deg")
print(f"Plane-wave weight in windows: {2*eta/np.pi:.4f}")
SIGMA = 0.2
print(f"Gaussian sigma for intensities: {SIGMA:.2f} kHz")
print(f"Linear variance, all n_s: {NU1**2/2:.1f} kHz^2")
for ns in (0.9, 0.5, 0.3):
    m1 = complementary_parameter(ns)
    k = np.sqrt(1-m1)
    print(f"n_s={ns:.1f}: k={k:.6f}, k'={np.sqrt(m1):.5f}")
    print(f"  spacing/xi={spacing(ns):.4f}, q/q_c={ellipe(1-m1)/k:.5f}")
    print(f"  edge factors upper, lower: {phase_factor(0, ns):.4f}, "
          f"{phase_factor(np.pi, ns):.4f}")
    print(f"  commensurate-phase factor: {ns/np.sqrt(m1):.4f}")
    print(f"  weight in windows: {line_weight(m1, eta):.4f}")
    print(f"  third central moment: {third_moment(ns):.2f} kHz^3")
print("Broadened linear intensities in 1/kHz:")
print("  at: upper plane-wave peak, three commensurate lines, lower plane-wave peak")
positions = np.r_[NU1-t_peak*SIGMA, lines, -NU1+t_peak*SIGMA]
for ns in (1, 0.9, 0.5, 0.3):
    psi = plane_psi if ns == 1 else site_phases(ns)
    freq = frequency(psi, NU1, 0)
    values = [broadened(freq, v, SIGMA) for v in positions]
    print(f"  n_s={ns:.1f}:", *(f"{v:.4f}" for v in values))
print(f"Largest bin-weight difference, law minus count: {worst_bin:.2e}")
print(f"Energy test at n_s={NS_ENERGY:.1f}: spacing/xi formula, minimum = "
      f"{ell_formula:.4f}, {optimum.x:.4f}")
print("done: every assertion held")
```

Running it gives:

```
Spin I = 1.5; quadrupole moment Q = 1.0e-29 m^2
Order p = 3; site phase phi0 = 20.0 deg
Linear nu1 = 20.00 kHz; gradient V1 = 1.6543e+19 V/m^2
Linear edges: -20.00, 20.00 kHz from nu0
Linear edge splitting: 40.00 kHz
Linear density at centre: 0.01592 1/kHz
Quadratic nu2 = 20.00 kHz; edges: 0.00, 20.00 kHz
Quadratic density at centre: 0.03183 1/kHz
Mixed nu1, nu2: 20.00, 16.00 kHz
Mixed singularities: -6.25, -4.00, 36.00 kHz
Linear commensurate lines (kHz): 18.794 -15.321 -3.473
Quadratic commensurate lines (kHz): 17.660 11.736 0.603
Broadened edge: inward shift/sigma = 0.7650
Broadened edge: maximum of scaled profile = 1.0211
Phase half-window for weights: 10.0 deg
Plane-wave weight in windows: 0.1667
Gaussian sigma for intensities: 0.20 kHz
Linear variance, all n_s: 200.0 kHz^2
n_s=0.9: k=0.592908, k'=0.80527
  spacing/xi=2.0696, q/q_c=2.39832
  edge factors upper, lower: 1.0488, 0.9424
  commensurate-phase factor: 1.1176
  weight in windows: 0.1852
  third central moment: 54.01 kHz^3
n_s=0.5: k=0.984433, k'=0.17576
  spacing/xi=6.1854, q/q_c=1.05738
  edge factors upper, lower: 0.9567, 0.5744
  commensurate-phase factor: 2.8447
  weight in windows: 0.3809
  third central moment: 379.96 kHz^3
n_s=0.3: k=0.999773, k'=0.02130
  spacing/xi=10.4696, q/q_c=1.00130
  edge factors upper, lower: 0.5996, 0.3464
  commensurate-phase factor: 14.0868
  weight in windows: 0.6130
  third central moment: 618.35 kHz^3
Broadened linear intensities in 1/kHz:
  at: upper plane-wave peak, three commensurate lines, lower plane-wave peak
  n_s=1.0: 0.1151 0.0470 0.0248 0.0162 0.1151
  n_s=0.9: 0.1205 0.0485 0.0255 0.0166 0.1090
  n_s=0.5: 0.1216 0.0786 0.0421 0.0276 0.0680
  n_s=0.3: 0.0802 0.2076 0.1384 0.1005 0.0411
Largest bin-weight difference, law minus count: 1.49e-05
Energy test at n_s=0.6: spacing/xi formula, minimum = 4.9896, 4.9896
done: every assertion held
```
